# Symmetry filtering and tunnel magnetoresistance in a model of Fe/MgO/Fe: test program

```python
# Result under test: in a coherent fourfold-symmetric tunnel junction the slowest
# evanescent state of the barrier (Delta1) is fed at k=0 by majority electrons only;
# at small in-plane k each minority lead costs a factor k^2, so that for N layers
# G_AP/G_P -> 2c/(beta*N), with 2*kappa(k) = 2*kappa(0) + beta*k^2 and
# c = T(majority,minority)/(k^2 T(majority,majority)).
# Condition: no hybridization gap of the leads reaches the Fermi level at small k.
# Orbitals per site: s, z (Delta1), x, y (Delta5), xy (Delta2').
# Energies in eV from the Fermi level; k in units of 1/(layer spacing).
# H0: Hamiltonian of one layer; H1: hopping from layer n+1 to layer n.
import numpy as np
from scipy import constants as const

inv = np.linalg.inv
SPACING_NM = 0.21
EXCHANGE = 1.0          # half of the exchange splitting, eV
LAYERS = 6
METAL = dict(level=[2, 10, 0, 0, 0], along=[-1, .5, -.8, -.8, -.7],
             in_x=[-1, .3, .3, .1, -.2], in_y=[-1, .3, .1, .3, -.2], v=.5, u=.3)
OXIDE = dict(level=[6, -5.2, -4.6, -4.6, 10.4], along=[-1, .6, .3, .3, -.2],
             in_x=[-1, .3, .6, .3, -.3], in_y=[-1, .3, .3, .6, -.3], v=1.5, u=.5)


def dag(a):
    return a.conj().swapaxes(-1, -2)


def layer(mat, k, shift=0.0):
    k = np.atleast_2d(np.asarray(k, float))
    cos, sin = np.cos(k), np.sin(k)
    diagonal = (np.array(mat["level"], float) + shift
                + 2 * np.outer(cos[:, 0] - 1, mat["in_x"])
                + 2 * np.outer(cos[:, 1] - 1, mat["in_y"]))
    h = np.zeros((len(k), 5, 5), complex)
    h[:, 0, 2] = 2j * mat["v"] * sin[:, 0]
    h[:, 0, 3] = 2j * mat["v"] * sin[:, 1]
    h[:, 2, 4] = 2j * mat["u"] * sin[:, 1]
    h[:, 3, 4] = 2j * mat["u"] * sin[:, 0]
    h = h + dag(h)
    h[:, range(5), range(5)] = diagonal
    return h


def hopping(mat):
    h = np.diag(np.array(mat["along"], complex))
    h[0, 1], h[1, 0] = mat["v"], -mat["v"]
    return h


H1M, H1B = hopping(METAL), hopping(OXIDE)


def bloch_modes(h0, h1, energy=0.0):
    """Bloch factors lambda and layer amplitudes at a given energy."""
    n = h0.shape[-1]
    m = np.zeros((len(h0), 2 * n, 2 * n), complex)
    m[:, :n, n:] = np.eye(n)
    m[:, n:, :n] = -inv(h1) @ dag(h1)
    m[:, n:, n:] = inv(h1) @ (energy * np.eye(n) - h0)
    lam, vec = np.linalg.eig(m)
    u = vec[:, :n, :]
    return lam, u / np.linalg.norm(u, axis=1, keepdims=True)


def lead(h0, h1=H1M, energy=0.0):
    """Layer Hamiltonian with self-energies of a left and of a right lead."""
    n = h0.shape[-1]
    lam, u = bloch_modes(h0, h1, energy)
    speed = -2 * np.imag(lam * np.sum(u.conj() * (h1 @ u), axis=1))
    size = np.abs(lam)
    rank = np.where(np.abs(size - 1) < 1e-7, 1 - 1e-9 * np.sign(speed), size)
    assert np.all(np.sum(rank < 1, axis=1) == n)
    order = np.argsort(rank, axis=1)
    lam = np.take_along_axis(lam, order, 1)
    u = np.take_along_axis(u, order[:, None, :], 2)
    going, coming = u[:, :, :n], u[:, :, n:]
    sigma_right = h1 @ (going * lam[:, None, :n]) @ inv(going)
    sigma_left = dag(h1) @ (coming / lam[:, None, n:]) @ inv(coming)
    return h0, sigma_left, sigma_right


def transmission(left, right, h0b, counts, energy=0.0, h1m=H1M, h1b=H1B,
                 defect=0.0, drop=0.0):
    """Transmission at each k, for every barrier thickness in counts."""
    one = np.eye(h0b.shape[-1])
    gamma_l = 1j * (left[1] - dag(left[1]))
    gamma_r = 1j * (right[2] - dag(right[2]))
    join = (h1m + h1b) / 2
    g = inv(energy * one - left[0] - defect - left[1])
    path, link, result = g, join, {}
    for n in range(1, max(counts) + 1):
        potential = drop * (0.5 - n / (max(counts) + 1))
        g = inv((energy - potential) * one - h0b - dag(link) @ g @ link)
        path, link = path @ link @ g, h1b
        if n in counts:
            end = inv(energy * one - right[0] - right[2] - dag(join) @ g @ join)
            full = path @ join @ end
            result[n] = np.sum(gamma_l @ full @ gamma_r * full.conj(),
                               axis=(1, 2)).real
    return result


def mesh(n, top=np.pi):
    p = (np.arange(n) + 0.5) * top / n
    return np.array([(a, b) for a in p for b in p])


def spin_channels(k, counts, energy=0.0, minority_s=0.0):
    """Transmissions majority-majority, majority-minority, minority-minority."""
    h_down = layer(METAL, k, EXCHANGE)
    h_down[:, 0, 0] += minority_s
    up = lead(layer(METAL, k, -EXCHANGE), energy=energy)
    down = lead(h_down, energy=energy)
    barrier = layer(OXIDE, k)
    return [transmission(a, b, barrier, counts, energy)
            for a, b in ((up, up), (up, down), (down, down))]


def p_and_ap(channels, n):
    uu, ud, dd = [c[n].mean() for c in channels]
    return np.array([uu + dd, 2 * ud])


def tmr(pair):
    return pair[0] / pair[1] - 1


def bands(h0, h1, q):
    phase = np.exp(1j * q)[:, None, None]
    return np.linalg.eigvalsh(h0 + phase * h1 + dag(phase * h1))


# ---- barrier gap and lead band edges from Bloch diagonalization ----
q_grid = np.linspace(-np.pi, np.pi, 2001)
gamma = np.array([[0.0, 0.0]])
valence_top, conduction_bottom = -np.inf, np.inf
for point in np.vstack([gamma, mesh(6)]):
    e = bands(layer(OXIDE, point), H1B, q_grid)
    valence_top = max(valence_top, e[:, 2].max())
    conduction_bottom = min(conduction_bottom, e[:, 3].min())
assert abs(valence_top + 4) < 1e-9 and abs(conduction_bottom - 4) < 1e-9
dq = 1e-3
e_pair = bands(layer(OXIDE, gamma), H1B, np.array([0.0, dq]))[:, 3]
curvature = 2 * (e_pair[1] - e_pair[0]) / dq**2 * const.e
mass = const.hbar**2 / (curvature * (SPACING_NM * 1e-9)**2) / const.m_e
edge = {}
for name, shift in (("majority", -EXCHANGE), ("minority", EXCHANGE)):
    h0 = layer(METAL, gamma, shift)
    d1 = bands(h0[:, :2, :2], H1M[:2, :2], q_grid)[:, 0]
    d5 = bands(h0[:, 2:4, 2:4], H1M[2:4, 2:4], q_grid)[:, 0]
    edge[name] = (d1.min(), d1.max(), d5.min(), d5.max())
    assert d5.min() < 0 < d5.max()
assert edge["majority"][0] < 0 < edge["majority"][1]
assert edge["minority"][0] > 0


def open_channels(h0):
    above = bands(h0, H1M, q_grid) > 0
    return int(np.sum(above[1:] != above[:-1])) // 2


# ---- a uniform metal must transmit its number of open channels ----
for shift in (-EXCHANGE, EXCHANGE):
    for point in ([0.13, 0.37], [0.7, 0.45], [1.9, 0.8]):
        h0 = layer(METAL, point, shift)
        wire = lead(h0)
        t = transmission(wire, wire, h0, [3], h1b=H1M)[3][0]
        assert abs(t - open_channels(h0)) < 1e-6

# ---- no hybridization gap at the Fermi level: channels stay open at small k ----
K_OPEN = 0.3
open_count = {}
for name, shift in (("majority", -EXCHANGE), ("minority", EXCHANGE)):
    counts = {open_channels(layer(METAL, [r * np.cos(a), r * np.sin(a)], shift))
              for r in np.linspace(0, K_OPEN, 7) for a in (0.0, np.pi / 4)}
    assert len(counts) == 1
    open_count[name] = counts.pop()

# ---- decay constants at k=0: closed formulas against transmission slopes ----
es, ez, ex, _, exy = OXIDE["level"]
ts, tz, tx, _, txy = OXIDE["along"]
v = OXIDE["v"]
roots = np.roots([4 * ts * tz + 4 * v**2, 2 * ts * ez + 2 * tz * es,
                  es * ez - 4 * v**2])
cosh1 = roots[np.argmin(np.abs(roots))].real
kappa1 = np.arccosh(cosh1)
kappa5 = np.arccosh(-ex / (2 * tx))
kappa2 = np.arccosh(-exy / (2 * txy))
kappa_unlinked = min(np.arccosh(-es / (2 * ts)), np.arccosh(-ez / (2 * tz)))
at_gamma = spin_channels(gamma, [4, 5, LAYERS, 14, 15])
slope_p = 0.5 * np.log(at_gamma[0][14][0] / at_gamma[0][15][0])
slope_ap = 0.5 * np.log(at_gamma[1][4][0] / at_gamma[1][5][0])
assert abs(slope_p - kappa1) < 1e-4
assert abs(slope_ap - kappa5) < 5e-3
assert kappa1 < kappa_unlinked < kappa5 < kappa2

# ---- growth of the decay constant with k ----
a_level, b_level = es + 2 * ts * cosh1, ez + 2 * tz * cosh1
a_slope = -ts - 4 * v**2 / (ex + 2 * tx * cosh1)
b_slope = -OXIDE["in_x"][1]
cosh_slope = (-(a_slope * b_level + b_slope * a_level)
              / (2 * ts * b_level + 2 * tz * a_level + 8 * v**2 * cosh1))
beta = 2 * cosh_slope / np.sinh(kappa1)


def slowest(point):
    lam, _ = bloch_modes(layer(OXIDE, point), H1B)
    return np.min(np.abs(np.log(np.abs(lam))))


beta_numeric = 2 * (slowest([0.02, 0]) - slowest([0, 0])) / 0.02**2
assert abs(beta_numeric / beta - 1) < 5e-3

# ---- powers of k and isotropy ----
small = 0.01
points = np.array([[small, 0], [2 * small, 0],
                   [small / np.sqrt(2), small / np.sqrt(2)]])
uu, ud, dd = [c[12] for c in spin_channels(points, [12])]
power_ap = np.log2(ud[1] / ud[0])
power_dd = np.log2(dd[1] / dd[0])
assert abs(power_ap - 2) < 0.05 and abs(power_dd - 4) < 0.05
assert abs(ud[2] / ud[0] - 1) < 0.01
c_mix = ud[0] / (small**2 * uu[0])

# ---- thick-barrier law from sums over k; 1/N correction extrapolated away ----
thick = spin_channels(mesh(16, 1.0), [80, 160])
scaled = {}
for n in (80, 160):
    pair = p_and_ap(thick, n)
    scaled[n] = n * pair[1] / pair[0]
limit_sum = 2 * scaled[160] - scaled[80]
limit_formula = 2 * c_mix / beta
assert abs(limit_sum / limit_formula - 1) < 0.03

# ---- worked junction over the whole zone ----
thicknesses = [4, 6, 8, 10, 12]
main = spin_channels(mesh(48), thicknesses)
pair = p_and_ap(main, LAYERS)
k24 = mesh(24)
base24 = p_and_ap(spin_channels(k24, [LAYERS]), LAYERS)
assert abs(tmr(base24) / tmr(pair) - 1) < 0.1   # kinks at Fermi-surface edges
assert pair[0] > pair[1]
area_um2 = (SPACING_NM * 1e-3)**2
ra = const.h / const.e**2 * area_um2 / pair

# ---- control: minority s level lowered to its majority value ----
control = p_and_ap(spin_channels(k24, [LAYERS], minority_s=-2 * EXCHANGE), LAYERS)
assert abs(tmr(control)) < tmr(base24) / 3

# ---- spin-doubled junction: angular law and spin-orbit coupling ----
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0 + 0j, -1.0])
LX, LY = np.zeros((5, 5), complex), np.zeros((5, 5), complex)
LX[0, 3], LX[3, 0], LY[0, 2], LY[2, 0] = 1j, -1j, -1j, 1j


def block_diagonal(parts):
    n = parts[0].shape[-1]
    out = np.zeros((len(parts[0]), n * len(parts), n * len(parts)), complex)
    for i, part in enumerate(parts):
        out[:, i * n:(i + 1) * n, i * n:(i + 1) * n] = part
    return out


def angled(k, theta, spin_orbit=0.0):
    def side(angle):
        h0 = layer(METAL, k)
        axis = np.sin(angle) * SX + np.cos(angle) * SZ
        h = block_diagonal([h0, h0]) - EXCHANGE * np.kron(axis, np.eye(5))
        h = h + np.sqrt(3) / 2 * spin_orbit * (np.kron(SX, LX) + np.kron(SY, LY))
        return lead(h, np.kron(np.eye(2), H1M))
    barrier = layer(OXIDE, k)
    return transmission(side(0.0), side(theta), block_diagonal([barrier, barrier]),
                        [LAYERS], h1m=np.kron(np.eye(2), H1M),
                        h1b=np.kron(np.eye(2), H1B))[LAYERS].mean()


k12 = mesh(12)
base12 = p_and_ap(spin_channels(k12, [LAYERS]), LAYERS)
g60 = angled(k12, np.pi / 3)
g60_law = base12.sum() / 2 + (base12[0] - base12[1]) / 2 * np.cos(np.pi / 3)
assert abs(g60 / g60_law - 1) < 2e-3
SPIN_ORBIT = 0.06
with_so = np.array([angled(k12, 0.0, SPIN_ORBIT), angled(k12, np.pi, SPIN_ORBIT)])

# ---- thermal smearing: Fermi window mapped to the unit interval ----
TEMPERATURE = 300.0
kt = const.k * TEMPERATURE / const.e
x, w = np.polynomial.legendre.leggauss(6)
thermal = np.zeros(2)
for node, weight in zip((x + 1) / 2, w / 2):
    energy = kt * np.log(1 / node - 1)
    thermal += weight * p_and_ap(spin_channels(k24, [LAYERS], energy), LAYERS)

# ---- finite bias with a linear potential drop in the barrier ----
BIAS = 0.2
biased = np.zeros(2)
x, w = np.polynomial.legendre.leggauss(3)
for energy, weight in zip(x * BIAS / 2, w / 2):
    lefts = [lead(layer(METAL, k24, s + BIAS / 2), energy=energy)
             for s in (-EXCHANGE, EXCHANGE)]
    rights = [lead(layer(METAL, k24, s - BIAS / 2), energy=energy)
              for s in (-EXCHANGE, EXCHANGE)]
    for i in range(2):
        for j in range(2):
            t = transmission(lefts[i], rights[j], layer(OXIDE, k24), [LAYERS],
                             energy, drop=BIAS)[LAYERS].mean()
            biased[int(i != j)] += weight * t

# ---- interface scattering: one shifted site in each 2x2 cell of one interface ----
DEFECT = 1.0
k_small = mesh(12, np.pi / 2)
folds = [k_small + np.pi * np.array(s) for s in ((0, 0), (1, 0), (0, 1), (1, 1))]
cell_leads = []
for shift in (-EXCHANGE, EXCHANGE):
    separate = [lead(layer(METAL, k, shift)) for k in folds]
    cell_leads.append([block_diagonal([s[i] for s in separate]) for i in range(3)])
cell_barrier = block_diagonal([layer(OXIDE, k) for k in folds])
rough = {}
for strength in (0.0, DEFECT):
    rough[strength] = np.zeros(2)
    potential = strength * np.kron(np.ones((4, 4)) / 4, np.eye(5))
    for i in range(2):
        for j in range(2):
            t = transmission(cell_leads[i], cell_leads[j], cell_barrier, [LAYERS],
                             h1m=np.kron(np.eye(4), H1M),
                             h1b=np.kron(np.eye(4), H1B), defect=potential)
            rough[strength][int(i != j)] += t[LAYERS].mean() / 4
assert np.allclose(rough[0.0], base24, rtol=1e-6, atol=0)

# ---- thermal loss of interface magnetization, through the angular law ----
MOMENT = 0.9
mean_cos = MOMENT**2
half_sum, half_diff = base24.sum() / 2, (base24[0] - base24[1]) / 2
wobble = np.array([half_sum + half_diff * mean_cos, half_sum - half_diff * mean_cos])

print(f"layer spacing {SPACING_NM:.2f} nm; barrier {LAYERS} layers = "
      f"{LAYERS * SPACING_NM:.2f} nm")
print(f"barrier valence top {valence_top:.2f} eV, conduction bottom "
      f"{conduction_bottom:.2f} eV")
print(f"barrier conduction mass {mass:.3f} electron masses")
for name, (a, b, c, d) in edge.items():
    print(f"{name} at k=0: Delta1 {a:.2f} to {b:.2f} eV, Delta5 {c:.2f} to {d:.2f} eV")
print(f"open channels for k up to {K_OPEN:.1f}/spacing: majority "
      f"{open_count['majority']}, minority {open_count['minority']}")
print("decay constants at k=0, amplitude, per layer and per nm:")
for name, kap in (("Delta1", kappa1), ("Delta5", kappa5), ("Delta2'", kappa2),
                  ("Delta1 without s-z link", kappa_unlinked)):
    print(f"  {name}: {kap:.4f} per layer, {kap / SPACING_NM:.2f} 1/nm")
print(f"cosh(kappa) of Delta1: {cosh1:.4f}")
print(f"slopes from transmission: P {slope_p:.4f}, AP {slope_ap:.4f} per layer")
print(f"k=0, {LAYERS} layers: T maj-maj {at_gamma[0][LAYERS][0]:.3e}, "
      f"maj-min {at_gamma[1][LAYERS][0]:.3e}")
print(f"beta: formula {beta:.4f}, complex bands {beta_numeric:.4f} (spacing^2)")
print(f"powers of k: maj-min {power_ap:.3f}, min-min {power_dd:.3f}")
print(f"mixing coefficient c {c_mix:.4f} (spacing^2)")
print(f"N*G_AP/G_P: N=80 {scaled[80]:.4f}, N=160 {scaled[160]:.4f}")
print(f"  extrapolated {limit_sum:.4f}, formula 2c/beta {limit_formula:.4f}")
print("zone-averaged transmission of the worked junction:")
for name, channel in zip(("maj-maj", "maj-min", "min-min"), main):
    print(f"  {name}: {channel[LAYERS].mean():.4e}")
print(f"resistance-area product: P {ra[0]:.4g}, AP {ra[1]:.4g} ohm um^2")
for n in thicknesses:
    print(f"TMR at {n} layers ({n * SPACING_NM:.2f} nm): "
          f"{100 * tmr(p_and_ap(main, n)):.0f} %")
print(f"coarser mesh, {LAYERS} layers: TMR {100 * tmr(base24):.0f} %")
print(f"control, minority s level lowered by {2 * EXCHANGE:.1f} eV: "
      f"TMR {100 * tmr(control):.1f} %")
print(f"angle 60 deg: mean T {g60:.4e}, angular law {g60_law:.4e}")
print("neglected effects, TMR with the effect (same-mesh value without it):")
for name, new, old in (
        (f"thermal smearing {TEMPERATURE:.0f} K", thermal, base24),
        (f"bias {BIAS:.1f} V", biased, base24),
        (f"spin-orbit {SPIN_ORBIT:.2f} eV", with_so, base12),
        (f"interface site shift {DEFECT:.1f} eV, 1 in 4", rough[DEFECT], rough[0.0]),
        (f"interface moment reduced to {MOMENT:.1f}", wobble, base24)):
    print(f"  {name}: {100 * tmr(new):.0f} % ({100 * tmr(old):.0f} %)")
print("no test failed")
```

Running it gives:

```
layer spacing 0.21 nm; barrier 6 layers = 1.26 nm
barrier valence top -4.00 eV, conduction bottom 4.00 eV
barrier conduction mass 0.407 electron masses
majority at k=0: Delta1 -1.00 to 3.00 eV, Delta5 -2.60 to 0.60 eV
minority at k=0: Delta1 1.00 to 5.00 eV, Delta5 -0.60 to 2.60 eV
open channels for k up to 0.3/spacing: majority 4, minority 3
decay constants at k=0, amplitude, per layer and per nm:
  Delta1: 0.9367 per layer, 4.46 1/nm
  Delta5: 2.7257 per layer, 12.98 1/nm
  Delta2': 3.9509 per layer, 18.81 1/nm
  Delta1 without s-z link: 1.7627 per layer, 8.39 1/nm
cosh(kappa) of Delta1: 1.4718
slopes from transmission: P 0.9367, AP 2.7261 per layer
k=0, 6 layers: T maj-maj 2.815e-05, maj-min 2.043e-15
beta: formula 0.6335, complex bands 0.6333 (spacing^2)
powers of k: maj-min 1.995, min-min 3.994
mixing coefficient c 0.2330 (spacing^2)
N*G_AP/G_P: N=80 0.6922, N=160 0.7132
  extrapolated 0.7341, formula 2c/beta 0.7355
zone-averaged transmission of the worked junction:
  maj-maj: 4.4065e-07
  maj-min: 1.2871e-08
  min-min: 8.4317e-10
resistance-area product: P 2578, AP 4.422e+04 ohm um^2
TMR at 4 layers (0.84 nm): 1413 %
TMR at 6 layers (1.26 nm): 1615 %
TMR at 8 layers (1.68 nm): 1830 %
TMR at 10 layers (2.10 nm): 2057 %
TMR at 12 layers (2.52 nm): 2295 %
coarser mesh, 6 layers: TMR 1609 %
control, minority s level lowered by 2.0 eV: TMR 1.4 %
angle 60 deg: mean T 3.3714e-07, angular law 3.3714e-07
neglected effects, TMR with the effect (same-mesh value without it):
  thermal smearing 300 K: 1613 % (1609 %)
  bias 0.2 V: 1624 % (1609 %)
  spin-orbit 0.06 eV: 1614 % (1639 %)
  interface site shift 1.0 eV, 1 in 4: 1640 % (1609 %)
  interface moment reduced to 0.9: 515 % (1609 %)
no test failed
```
